# Energy loss of an ion flying parallel to a Drude metal: a program that tests the result

```python
"""
Result under test (Gaussian units): a charge Z e moving at speed v parallel to
an undamped local Drude metal, at height z, loses energy per length
    S = (Z e ws / v)^2 K0(2 ws z / v),   ws = wp / sqrt(2).
Scaled symbols: time in 1/ws, length in v/ws, force in (Z e ws / v)^2;
h = ws z / v is the scaled height, g = gamma / ws the scaled damping rate.
The surface is treated as a sheet of charge oscillators driven by the ion.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0, k1


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def simulate(h, g):
    """Step surface oscillators while the ion passes; return loss, attraction,
    and the final wake amplitude with the lateral positions."""
    u = np.linspace(0.0, np.arcsinh(30.0 / h), 70)
    y = h * np.sinh(u)
    weight = 2 * h * np.cosh(u) * (u[1] - u[0])
    weight[0] /= 2
    rho2 = y**2 + h**2
    dt, start, stop, taper_start = 0.04, -60.0, 150.0, 40.0

    def drive(t):
        return -h / (t * t + rho2)**1.5 / (2 * np.pi)

    s = drive(start)
    r = 3 * h * start / (start**2 + rho2)**2.5 / (2 * np.pi)
    along = normal = 0.0
    for n in range(int(round((stop - start) / dt))):
        t = start + n * dt
        taper = 1.0
        if t > taper_start:  # smooth cut of the endless ringing wake
            phase = (t - taper_start) / (stop - taper_start)
            taper = np.cos(0.5 * np.pi * phase)**2
        pull = np.sum(weight * s / (t * t + rho2)**1.5) * taper * dt
        along += pull * t
        normal += pull * h
        d0, dm, d1 = drive(t), drive(t + dt / 2), drive(t + dt)
        a1 = d0 - s - g * r
        r2 = r + dt / 2 * a1
        a2 = dm - (s + dt / 2 * r) - g * r2
        r3 = r + dt / 2 * a2
        a3 = dm - (s + dt / 2 * r2) - g * r3
        r4 = r + dt * a3
        a4 = d1 - (s + dt * r3) - g * r4
        s = s + dt / 6 * (r + 2 * r2 + 2 * r3 + r4)
        r = r + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    return -along, -normal, np.sqrt(s**2 + r**2), y


def image_history(h, g, direction):
    """Force from the ringing images of all past ion positions."""
    freq = np.sqrt(1 - g * g / 4)

    def envelope(t):
        arm = t if direction == "loss" else 2 * h
        return np.exp(-g * t / 2) / freq * arm / (t * t + 4 * h * h)**1.5
    return quad(envelope, 0, np.inf, weight="sin", wvar=freq,
                epsabs=1e-9, limit=200)[0]


def loss_spectrum(h, g):
    """Damped loss as an integral over frequency."""
    def integrand(w):
        response = 1 / (1 - w * w - 1j * g * w)
        return 2 / np.pi * w * response.imag * k0(2 * w * h)
    edges = sorted({0.0, 1 / h, 10 / h, 0.8, 1.0, 1.2, 3 + 20 / h})
    return sum(quad(integrand, a, b, epsabs=1e-14, epsrel=1e-9, limit=300)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def hydro_response(q, w, g, b):
    """Hard-wall hydrodynamic metal; b = pressure-wave speed / ion speed."""
    w2 = w * (w + 1j * g)
    decay = np.sqrt((2 + b * b * q * q - w2) / b**2)
    return (decay - q) / (decay + q - decay * w2)


def loss_hydro(h, g, b):
    dw, dt = 0.004, 0.03
    w = (np.arange(3000) + 0.5)[:, None] * dw
    t = (np.arange(270) + 0.5)[None, :] * dt
    q = w * np.cosh(t)
    values = w * np.exp(-2 * q * h) * hydro_response(q, w, g, b).imag
    return 2 / np.pi * values.sum() * dw * dt


# Surface response from matching potential and displacement at the surface
W, WS, GA = sp.symbols("w ws gamma", positive=True)
refl, trans = sp.symbols("refl trans")
eps = 1 - 2 * WS**2 / (W * (W + sp.I * GA))
matched = sp.solve([1 - refl - trans, 1 + refl - eps * trans],
                   [refl, trans], dict=True)[0][refl]
assert sp.simplify(matched - WS**2 / (WS**2 - W**2 - sp.I * GA * W)) == 0

# Static surface charge acts above the metal as a mirror charge
node, wt = np.polynomial.legendre.leggauss(80)
alpha = (node + 1) * np.pi / 4
angle = np.arange(200) * 2 * np.pi / 200
hh, side = 0.7, 1.1
rad = hh * np.tan(alpha)[:, None]
dist = np.sqrt(rad**2 + side**2 - 2 * rad * side * np.cos(angle) + hh**2)
sheet = -np.sum(wt * np.pi / 4 * np.sin(alpha) * np.mean(1 / dist, axis=1))
assert close(sheet, -1 / np.hypot(side, 2 * hh), 1e-6)

# Oscillator simulation against the closed formula, undamped and damped
h_test, g_test = 0.7, 0.15
sim_loss, sim_pull, wake, y_wake = simulate(h_test, 0.0)
assert close(sim_loss, k0(2 * h_test), 2e-4)
assert close(sim_pull, image_history(h_test, 0.0, "pull"), 2e-4)
rho = np.hypot(y_wake, h_test)
assert np.max(np.abs(wake - h_test * k1(rho) / (np.pi * rho))) < 2e-5
damp_loss, damp_pull, _, _ = simulate(h_test, g_test)
assert close(damp_loss, loss_spectrum(h_test, g_test), 2e-4)
assert close(damp_pull, image_history(h_test, g_test, "pull"), 2e-4)
for height in (0.2, 0.9, 2.5):
    assert close(image_history(height, 0.0, "loss"), k0(2 * height), 1e-5)
    assert close(image_history(height, 0.1, "loss"),
                 loss_spectrum(height, 0.1), 1e-5)

# Energy stored per length in the undamped wake equals the loss
yy = np.arange(-30, 30.01, 0.05)
kk = np.arange(-15, 15.01, 0.05)
rr = np.hypot(yy, h_test)
amp_k = np.cos(np.outer(kk, yy)) @ (h_test * k1(rr) / (np.pi * rr)) * 0.05
wake_energy = 0.5 * np.sum(amp_k**2 / np.sqrt(1 + kk**2)) * 0.05
assert close(wake_energy, k0(2 * h_test), 1e-4)

# Without retardation, the loss far from a damped metal follows an inverse cube
far = 60.0
far_ratio = loss_spectrum(far, 0.1) / (0.1 / (8 * far**3))
assert abs(far_ratio - 1) < 3e-3

# Speed of greatest loss at fixed height, checked on the image-history force
u_best = brentq(lambda u: 2 * k0(u) - u * k1(u), 0.5, 4)
trial = [u * u * image_history(u / 2, 0.0, "loss")
         for u in (u_best - 0.1, u_best, u_best + 0.1)]
assert trial[1] > trial[0] and trial[1] > trial[2]

# Hydrodynamic response: boundary conditions solved directly, and local limit
q_t, w_t, b_t = 1.3, 0.8, 0.3
w2_t = w_t * (w_t + 1j * g_test)
lam = np.sqrt((2 + b_t**2 * q_t**2 - w2_t) / b_t**2)
matrix = np.array([[1, 1, 1], [-q_t, q_t, lam],
                   [0, q_t, lam - b_t**2 * lam * (lam**2 - q_t**2) / 2]])
direct = np.linalg.solve(matrix, np.array([1, q_t, 0], dtype=complex))[0]
assert abs(direct - hydro_response(q_t, w_t, g_test, b_t)) < 1e-10
assert close(loss_hydro(0.9, 0.1, 1e-4), loss_spectrum(0.9, 0.1), 2e-3)

# Worked example in eV and nm
charge, energy_kev, z_nm = 1, 400.0, 0.5
plasmon_ev, damping_ev, work_ev, plane_nm = 15.0, 1.0, 4.0, 0.05
temperature = 300.0
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar_c = const.hbar * const.c / const.e * 1e9
h2_m = const.hbar**2 / const.m_e / const.e * 1e18
energy = energy_kev * 1e3
beta_c = np.sqrt(2 * energy * const.e / (const.m_p * const.c**2))
hv = hbar_c * beta_c
surf_ev = plasmon_ev / np.sqrt(2)
q_s = surf_ev / hv
scale = charge**2 * e2 * q_s**2
h, g = q_s * z_nm, damping_ev / surf_ev
loss = scale * k0(2 * h)
loss_damped = scale * loss_spectrum(h, g)
pull = scale * image_history(h, g, "pull")
static_pull = charge**2 * e2 / (4 * z_nm**2)
density = plasmon_ev**2 / (4 * np.pi * e2 * h2_m)
fermi_hv = h2_m * (3 * np.pi**2 * density)**(1 / 3)
b = np.sqrt(0.6) * fermi_hv / hv
hydro_ratio = loss_hydro(h, g, b) / loss_spectrum(h, g)
tail = np.exp(-2 * np.sqrt(2 * work_ev / h2_m) * z_nm)
mv2 = hv**2 / h2_m
tail_ratio = 2 * tail * np.log(2 * mv2 / plasmon_ev) / k0(2 * h)
path = np.sqrt(4 * energy * 0.05 * z_nm / pull)
hartree_bohr = (const.physical_constants["Hartree energy in eV"][0]
                / (const.physical_constants["Bohr radius"][0] * 1e9))


def doubling_height(damping):
    gg = damping / surf_ev
    return brentq(lambda x: loss_spectrum(x, gg) / k0(2 * x) - 2,
                  0.5, 12) / q_s


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("TESTS in scaled units")
show("scaled height in simulation", h_test)
show("simulated undamped loss", sim_loss, digits=6)
show("K0 formula", k0(2 * h_test), digits=6)
show("wake energy per length", wake_energy, digits=6)
show("scaled damping in second simulation", g_test)
show("simulated damped loss", damp_loss, digits=6)
show("damped frequency integral", loss_spectrum(h_test, g_test), digits=6)
show("far loss / inverse-cube law at scaled height 60", far_ratio, digits=5)
print("EXAMPLE: proton above an aluminium-like metal (rough parameters)")
show("ion charge number", charge)
show("ion energy", energy_kev, "keV")
show("height", z_nm, "nm")
show("bulk plasmon energy", plasmon_ev, "eV")
show("damping energy", damping_ev, "eV")
show("surface plasmon energy", surf_ev, "eV")
show("e^2", e2, "eV nm", 5)
show("ion speed / light speed", beta_c)
show("ion speed / Bohr speed", beta_c / const.alpha)
show("hbar v", hv, "eV nm")
show("ws/v", q_s, "1/nm")
show("K0 argument 2 ws z/v", 2 * h)
show("K0 value", k0(2 * h))
show("prefactor (Z e ws/v)^2", scale, "eV/nm")
show("undamped loss S", loss, "eV/nm")
show("undamped loss S, converted", loss / hartree_bohr, "hartree/bohr")
show("damped loss", loss_damped, "eV/nm")
show("damped / undamped loss", loss_damped / loss)
for zz in (0.3, 1.0, 1.5, 2.0, 3.0):
    print(f"z = {zz} nm: undamped {scale * k0(2 * q_s * zz):.3g}, "
          f"damped {scale * loss_spectrum(q_s * zz, g):.3g} eV/nm")
show("height where 1 eV damping doubles loss", doubling_height(1.0), "nm", 3)
show("height where 0.1 eV damping doubles loss", doubling_height(0.1), "nm", 3)
show("K0 argument at greatest loss", u_best)
show("ion energy of greatest loss at this height",
     energy_kev * (2 * h / u_best)**2, "keV")
print("NEGLECTED EFFECTS")
show("electron density from plasmon energy", density, "1/nm^3")
show("pressure-wave speed / ion speed", b, digits=3)
show("hydrodynamic / local damped loss", hydro_ratio, digits=3)
show("assumed surface-plane uncertainty", plane_nm, "nm")
show("loss ratio, plane nearer ion", k0(2 * q_s * (z_nm - plane_nm))
     / k0(2 * h), digits=3)
show("loss ratio, plane farther from ion", k0(2 * q_s * (z_nm + plane_nm))
     / k0(2 * h), digits=3)
show("work function used for electron tail", work_ev, "eV")
show("electron-tail decay factor (not a density ratio)", tail, digits=2)
show("rough tail-collision loss / S if density fell by this factor", tail_ratio, digits=2)
show("dynamic attraction to surface", pull, "eV/nm", 3)
show("static image attraction", static_pull, "eV/nm", 3)
show("path for 5 percent fall in height", path, "nm", 3)
show("energy lost on that path", loss * path, "eV", 3)
show("retardation (v/c)^2", beta_c**2, digits=2)
show("recoil hbar ws/(4E)", surf_ev / (4 * energy), digits=2)
show("nonlinearity Z e^2/(m v^2 z)", charge * e2 / (mv2 * z_nm), digits=2)
show("kT/(hbar ws) at 300 K", const.k * temperature / const.e / surf_ev,
     digits=2)
print("all tests passed")
```

Output:

```
TESTS in scaled units
scaled height in simulation: 0.7
simulated undamped loss: 0.243655
K0 formula: 0.243655
wake energy per length: 0.243655
scaled damping in second simulation: 0.15
simulated damped loss: 0.22842
damped frequency integral: 0.22842
far loss / inverse-cube law at scaled height 60: 1.0012
EXAMPLE: proton above an aluminium-like metal (rough parameters)
ion charge number: 1
ion energy: 400 keV
height: 0.5 nm
bulk plasmon energy: 15 eV
damping energy: 1 eV
surface plasmon energy: 10.61 eV
e^2: 1.44 eV nm
ion speed / light speed: 0.0292
ion speed / Bohr speed: 4.001
hbar v: 5.762 eV nm
ws/v: 1.841 1/nm
K0 argument 2 ws z/v: 1.841
K0 value: 0.1387
prefactor (Z e ws/v)^2: 4.879 eV/nm
undamped loss S: 0.6767 eV/nm
undamped loss S, converted: 0.001316 hartree/bohr
damped loss: 0.6549 eV/nm
damped / undamped loss: 0.9678
z = 0.3 nm: undamped 1.77, damped 1.7 eV/nm
z = 1.0 nm: undamped 0.0779, damped 0.0827 eV/nm
z = 1.5 nm: undamped 0.0102, damped 0.0136 eV/nm
z = 2.0 nm: undamped 0.00141, damped 0.00301 eV/nm
z = 3.0 nm: undamped 2.91e-05, damped 0.000443 eV/nm
height where 1 eV damping doubles loss: 1.95 nm
height where 0.1 eV damping doubles loss: 2.86 nm
K0 argument at greatest loss: 1.553
ion energy of greatest loss at this height: 562.3 keV
NEGLECTED EFFECTS
electron density from plasmon energy: 163.2 1/nm^3
pressure-wave speed / ion speed: 0.173
hydrodynamic / local damped loss: 0.763
assumed surface-plane uncertainty: 0.05 nm
loss ratio, plane nearer ion: 1.26
loss ratio, plane farther from ion: 0.797
work function used for electron tail: 4 eV
electron-tail decay factor (not a density ratio): 3.5e-05
rough tail-collision loss / S if density fell by this factor: 0.0021
dynamic attraction to surface: 1.21 eV/nm
static image attraction: 1.44 eV/nm
path for 5 percent fall in height: 182 nm
energy lost on that path: 123 eV
retardation (v/c)^2: 0.00085
recoil hbar ws/(4E): 6.6e-06
nonlinearity Z e^2/(m v^2 z): 0.0066
kT/(hbar ws) at 300 K: 0.0024
all tests passed
```
